# Phonon-induced gap narrowing: the one-mode Bose-Einstein formula and its linear limit

## A band edge and one remote level

Take a conduction-band edge at energy zero and one other level at energy $D>0$ above it. A lattice displacement with dimensionless coordinate $q$ couples them with strength $gq$. If the lattice is slow, the electron energies at fixed $q$ are the eigenvalues of

$$\begin{pmatrix}0&gq\\ gq&D\end{pmatrix},\qquad \lambda(\lambda-D)=g^2q^2 .$$

The lower root, expanded for $|gq|\ll D$, is

$$\lambda=\frac D2-\sqrt{\frac{D^2}{4}+g^2q^2}=-\frac{g^2q^2}{D}+\frac{g^4q^4}{D^3}-\dots \tag{1}$$

The edge is pushed down whichever way the lattice moves, so the displacement need not have a nonzero mean. What matters is $\langle q^2\rangle$.

Atomic units are used in the algebra, so $\hbar=1$ and a phonon of angular frequency $\omega$ has energy $\omega$. Let $b$ and $b^\dagger$ be its lowering and raising operators and put $q=b+b^\dagger$. Then

$$q^2=b^2+(b^\dagger)^2+bb^\dagger+b^\dagger b=b^2+(b^\dagger)^2+2b^\dagger b+1 .$$

The first two terms change the phonon number and have no thermal mean. With $r=e^{-\omega/k_BT}$, the mean number is

$$n=\frac{\sum_j j r^j}{\sum_j r^j}=\frac{r/(1-r)^2}{1/(1-r)}=\frac1{e^{\Theta/T}-1},\qquad \Theta=\frac{\omega}{k_B}.$$

Therefore

$$\langle q^2\rangle=1+2n=\frac{e^{\Theta/T}+1}{e^{\Theta/T}-1}=\coth\frac{\Theta}{2T}. \tag{2}$$

To leading order the edge falls by $(g^2/D)\coth(\Theta/2T)$. The 1 in $1+2n$ is zero-point motion, which lowers this edge even at $T=0$.

## The gap with a quantized phonon

Now keep the phonon energy in the denominators. Let $D$ be the electronic energy of the final state minus that of the initial state; it may have either sign. Starting with $n$ phonons, the coupling leads to $n+1$ phonons with matrix element $g\sqrt{n+1}$, or to $n-1$ with $g\sqrt n$. The energy costs are $D+\omega$ and $D-\omega$. Second-order perturbation theory gives the shift

$$S(D)=-g^2\left[\frac{n+1}{D+\omega}+\frac{n}{D-\omega}\right]. \tag{3}$$

Over a common denominator the numerator is $(n+1)(D-\omega)+n(D+\omega)=(2n+1)D-\omega$, so

$$S(D)=-\frac{g^2D}{D^2-\omega^2}(2n+1)+\frac{g^2\omega}{D^2-\omega^2}. \tag{4}$$

For $|D|\gg\omega$ this becomes $-(g^2/D)(2n+1)$, the result of the opening case. The coupling must also be weak enough not to reshape the oscillator: the energy $-(g^2/D)q^2$ has to be small beside the mode's own potential energy $\omega q^2/4$, so $4g^2/|D|\ll\omega$. A coupling $w_iq^2$ that acts directly on level $i$ adds $w_i(2n+1)$ in first order. It is quadratic in the displacement, like the second-order effect of $gq$, and must be kept with it. A diagonal linear coupling has $D=0$, and (3) then gives $-g^2/\omega$, independent of $n$; it is left out here.

To obtain a gap, use four levels in rising order, $v',v,c,c'$, with two spinless electrons. The edges are $v$ and $c$, separated by the fixed-lattice gap $E_B$. Let $\Delta_v=E_v-E_{v'}$ and $\Delta_c=E_{c'}-E_c$. The linear couplings are $g_v$ between $v'$ and $v$, $g_c$ between $c$ and $c'$, and $g_{vc}$ between the edges.

In the ground state $v'$ and $v$ are filled. The transition $v'\to v$ is blocked, and $v\to c$ costs $E_B$. In the excited state $v'$ and $c$ are filled. The allowed transitions are $v'\to v$ at cost $\Delta_v$, $c\to c'$ at cost $\Delta_c$, and $c\to v$ at cost $-E_B$. In the static limit, apart from the common contribution of $v'$, the shifts divided by $2n+1$ are

$$\text{ground: }-\frac{g_{vc}^2}{E_B}+w_v,\qquad
\text{excited: }-\frac{g_v^2}{\Delta_v}-\frac{g_c^2}{\Delta_c}+\frac{g_{vc}^2}{E_B}+w_c .$$

Define the gap as the thermal mean of transition energies at unchanged phonon number. Subtracting the ground-state shift gives

$$E_g(T)=E_B-a\coth\frac{\Theta}{2T}=E_B-a\left[1+\frac{2}{e^{\Theta/T}-1}\right], \tag{5}$$

$$a=\frac{g_v^2}{\Delta_v}+\frac{g_c^2}{\Delta_c}-\frac{2g_{vc}^2}{E_B}-(w_c-w_v). \tag{6}$$

Narrowing requires $a>0$, and (6) does not guarantee it. The edges repel each other, so coupling between them alone widens the gap. Narrowing comes from coupling of each edge to states on its own side of the gap, or from a quadratic term with $w_c<w_v$.

At low temperature $E_g\simeq E_B-a-2ae^{-\Theta/T}$. The gap at absolute zero is $E_B-a$, and the curve is flat there because a single mode freezes out exponentially. This exponential law belongs to the one-mode model: a real crystal has acoustic modes of arbitrarily low energy, and its gap leaves the zero-temperature value as a power of $T$.

## The linear limit

Let $x=\Theta/2T$. For small $x$,

$$\coth x=\frac{1+x^2/2+x^4/24+\dots}{x(1+x^2/6+x^4/120+\dots)}.$$

The reciprocal of the bracket in the denominator is $1-x^2/6+7x^4/360-\dots$. Multiplying by the numerator gives the coefficient $1/2-1/6=1/3$ for $x^2$ and $1/24-1/12+7/360=-1/45$ for $x^4$. Hence $\coth x=1/x+x/3-x^3/45+\dots$, and

$$E_g(T)=E_B-\frac{2a}{\Theta}T-\frac{a\Theta}{6T}+\frac{a\Theta^3}{360T^3}-\dots \tag{7}$$

The high-temperature line is $E_B-2aT/\Theta$. Extended back to $T=0$ it meets $E_B$, not the actual zero-temperature gap $E_B-a$. The line is the result for a classical oscillator, which has no zero-point motion.

Its slope does not depend on the ionic mass $M$ at fixed force constant $K_s=M\omega^2$. To see this in the opening case, write the displacement as $u=q/\sqrt{2M\omega}$ and the coupling as $\eta u$. Then $g^2=\eta^2/(2M\omega)$, $a=g^2/D$, and

$$\frac{2a}{\Theta}=\frac{2ak_B}{\omega}=\frac{\eta^2k_B}{DK_s}.$$

The local slope follows from $d\coth x/dx=-1/\sinh^2x$ and $dx/dT=-\Theta/2T^2=-2x^2/\Theta$:

$$\frac{dE_g}{dT}=-\frac{2a}{\Theta}\left(\frac{x}{\sinh x}\right)^2
=-\frac{2a}{\Theta}\left(1-\frac{\Theta^2}{12T^2}+\dots\right). \tag{8}$$

The slope approaches its limit as $1/T^2$, but the gap approaches the line only as $1/T$. A tolerance on one therefore does not serve for the other.

For thermometry, (5) can be inverted without the linear approximation. Put $Y=(E_B-E_g)/a$ and $z=e^{\Theta/T}$. From $Y=(z+1)/(z-1)$ one has $z(Y-1)=Y+1$, and so

$$T=\frac{\Theta}{\ln[(E_B-E_g+a)/(E_B-E_g-a)]}. \tag{9}$$

This needs $E_g<E_B-a$. Near absolute zero it amplifies errors, because the gap hardly changes with temperature.

## What the representative mode represents

In a crystal many modes $\nu$ contribute. In second order their contributions to the thermal mean add, because only processes that leave every phonon number unchanged enter it: a phonon created or absorbed in one mode must be restored in that same mode. For extended band states in a large crystal each mode's share is tiny, so the weak-coupling condition can hold mode by mode even when the total $a$ exceeds a phonon energy, as it does in the example below. This is enough only when the modes couple the edge to different states, as momentum conservation arranges for phonons of different wave vector. Modes that share one intermediate state act as a single collective coordinate, and the condition then applies to their summed coupling. The representative mode summarizes these many weak contributions; it is not one real oscillator carrying the whole coupling. Let mode $\nu$ carry a fraction $f_\nu$ of $a$, with $\sum_\nu f_\nu=1$. The narrowing is $a\sum_\nu f_\nu\coth(\omega_\nu/2k_BT)$, and at high temperature it tends to $2ak_BT\sum_\nu f_\nu/\omega_\nu$. One mode reproduces both the zero-point shift and the limiting slope if

$$\frac1\omega=\sum_\nu\frac{f_\nu}{\omega_\nu}. \tag{10}$$

At intermediate temperatures it errs in a known direction when all $f_\nu\ge0$. Regard $h(y)=\coth(1/2k_BTy)$ as a function of $y=1/\omega$. Its derivative is $2k_BT(x/\sinh x)^2$ with $x=1/(2k_BTy)$. As $y$ grows, $x$ falls and $x/\sinh x$ rises, so $h$ is convex. The average of $h$ is then at least $h$ of the average: the one-mode formula gives too little narrowing, or too large a gap.

Thermal expansion has the same temperature dependence if the same mode drives it. Let $\delta$ be the relative volume change, $K$ the elastic stiffness per oscillator and $\omega(\delta)=\omega e^{-\gamma\delta}$. The free energy is

$$F=\tfrac12K\delta^2+k_BT\ln\!\left[2\sinh\frac{\omega(\delta)}{2k_BT}\right].$$

Setting $dF/d\delta=0$ gives, to leading order in $\delta$,

$$K\delta=\gamma\frac{\omega}{2}\coth\frac{\Theta}{2T}. \tag{11}$$

Multiplication by $dE_g/d\ln V$ gives another term proportional to $\coth(\Theta/2T)$. A fit at constant pressure therefore returns an effective $a$ that includes expansion.

## When the intercept is not the bare gap

Equation (3) is linear in $n$ even when $\omega$ is not negligible, so (5) can still fit the temperature dependence. The constant term changes, however. In the gap, the last terms of (4) for $v\to c$ and $c\to v$ cancel. What remains is approximately $\omega(g_v^2/\Delta_v^2+g_c^2/\Delta_c^2)$, which raises the intercept. If all of $a$ comes from states at distance $D$, this is $a\omega/D$.

Polar coupling near a parabolic edge breaks the condition $|D|\gg\omega$, because intermediate states start at $D=0$. Let $\omega_p$ be the polar phonon energy, $n_p$ its occupation, $m$ the band mass and $\mathcal V$ the crystal volume. The Fröhlich coupling is

$$|V_k|^2=\frac{4\pi\alpha\,\omega_p^2}{\mathcal V k^2\sqrt{2m\omega_p}},\qquad
\alpha=\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right)\sqrt{\frac{m}{2\omega_p}},$$

where $\varepsilon_\infty$ and $\varepsilon_0$ are the high-frequency and static relative permittivities. Insert this in (3) with $D=k^2/2m$, replace the sum over $k$ by $\mathcal V\int4\pi k^2dk/(2\pi)^3$, and set $k=s\sqrt{2m\omega_p}$:

$$S=-\frac{2\alpha\omega_p}{\pi}\left[(n_p+1)\int_0^\infty\!\frac{ds}{s^2+1}+n_p\,\mathrm{P}\!\!\int_0^\infty\!\frac{ds}{s^2-1}\right].$$

The first integral is $\pi/2$. The second has antiderivative $\frac12\ln|(s-1)/(s+1)|$; its two parts cancel when the pole is approached symmetrically, so its principal value is zero. Thus $S=-\alpha\omega_p(n_p+1)=-\frac12\alpha\omega_p(2n_p+1)-\frac12\alpha\omega_p$. The last term lowers the fitted intercept. For a free electron and a free hole the contributions add; in a bound exciton the opposite charges partly cancel the polar coupling.

## Worked example: temperature of a GaAs well

Consider a 10 nm GaAs well between AlGaAs barriers, heated from 300 to 360 K. Rough typical parameters are $E_B=1.58$ eV, $a=0.060$ eV and $\Theta=240$ K; $a$ is an effective value that includes expansion. At 300 K, $n=0.816$ and

$$E_g=1.58-0.060(1+2\times0.816)=1.422\ \text{eV}.$$

At 360 K the formula gives 1.393 eV.

The confinement energies follow from a wave $\cos kz$ inside the well and a decaying exponential outside. With one mass $m$ throughout, continuity of the wave and its slope requires

$$k\tan(kL/2)=\sqrt{2m(V-E)},\qquad k=\sqrt{2mE}.$$

For barriers $V$ of 0.23 eV (electron) and 0.13 eV (hole), and masses of 0.067 and 0.35 electron masses, the energies are 0.032 and 0.008 eV. Holding them fixed during heating gives

$$E_{\rm line}(300\ \text K)=1.422+0.032+0.008=1.462\ \text{eV},$$

and 1.433 eV at 360 K. The wavelengths are 848 and 865 nm.

The limiting slope has magnitude $2(0.060)/240=5.0\times10^{-4}$ eV/K. The line moves by 0.0287 eV, which this slope reads as $0.0287/0.00050=57.4$ K. The true rise in the model is 60 K, so the reading is 2.6 K, or about 4%, too small. At 300 K the local slope is still 0.948 of its limit. Equation (9) removes this error: with $E_B-E_g=0.1866$ eV,

$$T=\frac{240}{\ln(0.2466/0.1266)}\simeq360\ \text K.$$

The slope comes within 1% of its limit above about 690 K. The gap comes within 0.001 eV of the straight line $E_B-2aT/\Theta$ only above about 2400 K, where GaAs is no longer solid. The second figure describes the formula, not a usable device. At 300 K this straight line lies 0.008 eV above the gap curve, in agreement with $a\Theta/(6T)$.

## Comparison with a real well

The model gaps, 1.52 eV at absolute zero and 1.42 eV at 300 K, are close to the rough values for GaAs, as they should be with parameters chosen in that regime. For a linear expansion coefficient of $6\times10^{-6}$ K$^{-1}$ and $dE_g/d\ln V=-8$ eV, both rough, expansion contributes $3(6\times10^{-6})(-8)=-1.44\times10^{-4}$ eV/K. This is 29% of the limiting slope, so the fitted $a$ should not be read as purely electron-phonon coupling at fixed volume. The thermometer also assumes that the recorded feature follows the gap alone. If excitons emit at 300 K but free carriers at 360 K, loss of a binding energy of roughly 0.009 eV can offset up to that much of the 0.0287 eV red shift.

The choice of spectral feature also matters. In an ideal well with one electron and one hole subband, vertical transitions of constant strength, a step-like density of states and nondegenerate carriers at the lattice temperature, the intensity falls as $e^{-\epsilon/k_BT}$ above the edge, and its centroid lies $k_BT$ above it. For $10^{11}$ carriers per cm$^2$ and an in-plane hole mass of 0.11, Fermi occupation raises this from 0.0259 to 0.0272 eV at 300 K. On heating to 360 K the centroid moves up by 0.0052 eV relative to the edge, cancelling 18% of the narrowing. Higher subbands and light holes, left out here, raise the centroid further. The ideal emission onset does not have these shifts.

The remaining estimates use the same heating step:

- **Mass change.** If the electron mass scales with the gap, confinement rises by 0.0005 eV.
- **Phonon spread.** Groups at 0.010 and 0.033 eV, with weights 0.259 and 0.741, satisfy (10). The one-mode gap is then too large by at most 0.0042 eV between 5 and 600 K, near 100 K. From 300 to 360 K the two-group gap narrows by 0.0003 eV less.
- **Higher-order coupling.** Let each edge supply half of $a$ through states 2 eV away. If many modes each couple an edge to a different remote state, $q^2$ in (1) is replaced by its mean. The narrowing at 300 K is then 0.0058 eV smaller than in second order, and its increase on heating is 0.0022 eV smaller. Averaging (1) over a single Gaussian coordinate with the same total coupling would give a reduction of 0.014 eV at 300 K, because large excursions weigh more. That figure is only a mathematical comparison: one real mode coupled this strongly would make the undisplaced lattice unstable in the excited state. A fitted $a$ absorbs part of the many-mode reduction.
- **Intercept.** For the same 2 eV distance, finite phonon energy raises it by 0.0006 eV. Bulk polar coupling, with $\varepsilon_\infty=10.9$, $\varepsilon_0=12.9$, $\omega_p=0.036$ eV and the masses used for confinement, lowers it by 0.0042 eV and supplies about 4% of the limiting slope. The hole is treated here as one isotropic band with the growth-direction heavy-hole mass, which the degenerate and anisotropic valence edge is not, so these two figures give only the size of the effect, a few meV and a few percent.

These corrections are model estimates, not a complete error budget. For a thermometer, calibrate $E_B$, $a$ and $\Theta$ on the same spectral feature and at the same carrier density as in use, over a temperature range that includes the readings, then apply (9). The feature must fall steadily with temperature over that range. The centroid does not at low temperature: it rises by about $k_B$ per kelvin relative to the edge, and by (8) this outweighs the slope of the model gap below about 50 K, where one energy belongs to two temperatures and (9) fails. Treat the confinement energies alike in both steps: either subtract them from the calibration data and from the reading, or leave them in both, in which case the fitted $E_B$ contains them. The full values are in the numerical output below.

## Values computed for the example and the checks

```
Input bare gap E_B: 1.580 eV
Input zero-point narrowing a: 0.060 eV
Input Theta: 240 K
Phonon energy: 0.0207 eV
Gap at 0 K: 1.5200 eV
Phonon number at 300 K: 0.8160 (none)
Gap at 300 K: 1.4221 eV
Gap at 360 K: 1.3934 eV
Straight line at 300 K: 1.4300 eV
Limiting slope magnitude: 0.000500 eV/K
Local/limiting slope at 300 K: 0.9483 (none)
Slope within 1% above: 691 K
Gap within 0.001 eV of line above: 2400 K
Input well width: 10.0 nm
Input electron barrier: 0.23 eV
Input hole barrier: 0.13 eV
Input electron mass: 0.067 m_e
Input hole mass along growth: 0.35 m_e
Input in-plane hole mass: 0.11 m_e
Electron confinement: 0.0321 eV
Hole confinement: 0.0077 eV
Emission at 300 K: 1.4618 eV
Emission at 360 K: 1.4331 eV
Wavelength at 300 K: 848.1 nm
Wavelength at 360 K: 865.1 nm
Narrowing from 300 to 360 K: 0.02870 eV
Rise read with limiting slope: 57.40 K
Temperature from full inversion: 360.00 K
Input linear expansion: 6.0e-06 1/K
Input dE_g/dlnV: -8.0 eV
Expansion part of gap slope: -0.000144 eV/K
Expansion/limiting slope: 0.288 (none)
Input carrier density: 1.0e+11 cm^-2
Carrier centroid at 300 K above edge: 0.02715 eV
Same without degeneracy: 0.02585 eV
Centroid change, 300 to 360 K: 0.00517 eV
Mass-change shift, 300 to 360 K: 0.00051 eV
Input soft phonon group: 0.010 eV
Input hard phonon group: 0.033 eV
Soft-group weight: 0.259 (none)
Largest one-mode gap error, 5-600 K: 0.00418 eV
Temperature of that error: 101 K
Two-group shift change, 300 to 360 K: 0.00034 eV
Input remote-state distance: 2.0 eV
Higher-order shift 300 K, one mode: 0.01406 eV
Higher-order shift 300 K, many modes: 0.00579 eV
Many-mode change, 300 to 360 K: 0.00219 eV
Finite phonon-energy intercept offset: 0.00062 eV
Input high-frequency permittivity: 10.9 (relative)
Input static permittivity: 12.9 (relative)
Input polar phonon energy: 0.036 eV
Sum of electron and hole alpha: 0.235 (none)
Polar intercept offset: -0.00423 eV
Polar/limiting slope: 0.041 (none)
Input exciton binding: 0.009 eV
```
